# Pseudospin and backscattering by smooth disorder in carbon nanotubes: a numerical check

```python
# Result under test: in one valley of a carbon nanotube, with
#   H = hv*(kappa*sigma_x + k*sigma_y) + V,   gap = hv*|kappa| (half-gap),
# states k and -k of one band have squared pseudospin overlap (gap/E)^2, and a
# weak smooth potential reflects R = |V(2k)|^2 (gap/E)^2 / (hbar v_g)^2.
# Metallic tube: kappa = 0, so R = 0.  Semiconducting tube: kappa = 1/(3 radius).
# Units: eV and nm.  E is measured from midgap, hv = hbar times Dirac velocity.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import ive

rng = np.random.default_rng(7)
BOND, HOP = 0.142, 2.7                 # rough typical values, nm and eV
CELL = 1.5 * BOND                      # axial length of one A ring + one B ring
HV = CELL * HOP
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0])


def radius(n):
    return n * np.sqrt(3) * BOND / (2 * np.pi)


def reflection(V, h, E, gap, hv=HV):
    """|r|^2 of the one-subband Dirac equation; V[i] is the potential in slice i
    (a number or an array of samples), h the slice width."""
    hk = np.sqrt(np.asarray(E, float)**2 - gap**2)
    up = (gap + 1j * hk) / E           # lower component of the right mover
    um = (gap - 1j * hk) / E           # lower component of the left mover
    shape = np.broadcast(np.asarray(V[0]), up).shape
    a1, b1 = np.ones(shape, complex), np.ones(shape, complex)
    a2, b2 = up * np.ones(shape), um * np.ones(shape)
    for v in V:
        e = E - v
        q = np.sqrt(e**2 - gap**2 + 0j) / hv
        c, s = np.cos(q * h), h * np.sinc(q * h / np.pi) / hv
        a1, a2 = c*a1 + s*(-gap*a1 + e*a2), c*a2 + s*(-e*a1 + gap*a2)
        b1, b2 = c*b1 + s*(-gap*b1 + e*b2), c*b2 + s*(-e*b1 + gap*b2)
    return np.abs((up * a1 - a2) / (up * b1 - b2))**2


def gaussian(V0, s):
    h = s / 20
    x = (np.arange(320) - 159.5) * h
    return V0 * np.exp(-x**2 / (2 * s**2)), h


def born(V0, s, E, gap):
    k = np.sqrt(E**2 - gap**2) / HV
    V2k = V0 * s * np.sqrt(2 * np.pi) * np.exp(-2 * k**2 * s**2)
    return (V2k * gap / E / (HV**2 * k / E))**2


def smooth_barrier(V0, s, kin, gap):
    """Semiclassical reflection above a Gaussian barrier lower than kin: local k
    integrated along imaginary x up to the point where it vanishes."""
    def local_k(u):
        e = max(kin - V0 * np.exp(u**2 / 2), 0.0)
        return np.sqrt(e * (e + 2 * gap)) / HV
    J = s * quad(local_k, 0, np.sqrt(2 * np.log(kin / V0)))[0]
    return 1 / (1 + np.exp(4 * J))


# ---- example parameters
R_SEMI = radius(17)
GAP = HV / (3 * R_SEMI)
KIN, V0, S, SPACING, LENGTH = 0.05, 0.02, 1.0, 50.0, 1000.0
E_SEMI = GAP + KIN
K = np.sqrt(E_SEMI**2 - GAP**2) / HV
E_MET = HV * K
VG = HV**2 * K / E_SEMI


# ---- overlap from diagonalization against (gap/E)^2
def overlap(gap, k):
    states = [np.linalg.eigh(gap * SX + HV * q * SY)[1][:, 1] for q in (k, -k)]
    return abs(np.vdot(states[1], states[0]))**2


kin_list = (0.01, 0.05, 0.20)
overlaps = []
for kin in kin_list:
    e = GAP + kin
    overlaps.append(overlap(GAP, np.sqrt(e**2 - GAP**2) / HV))
    assert abs(overlaps[-1] - (GAP / e)**2) < 1e-12
overlap_met = overlap(0.0, K)
assert overlap_met < 1e-25

# ---- Born formula against the Dirac equation solved slice by slice
for kin in (0.03, 0.05, 0.15):
    for s in (0.5, 1.0, 2.0):
        V, h = gaussian(1e-4, s)
        exact = reflection(V, h, GAP + kin, GAP)
        assert abs(exact / born(1e-4, s, GAP + kin, GAP) - 1) < 0.02
V, h = gaussian(1.0, S)                # far beyond weak scattering
assert reflection(V, h, E_MET, 0.0) < 1e-18

V, h = gaussian(V0, S)
R_plus = float(reflection(V, h, E_SEMI, GAP))
R_minus = float(reflection(-V, h, E_SEMI, GAP))
R_born = born(V0, S, E_SEMI, GAP)

# ---- growing range: exponential loss of reflection above a smooth barrier
ranges = (0.5, 1.0, 3.0, 8.0, 16.0)
R_range = [float(reflection(*gaussian(V0, s), E_SEMI, GAP)) for s in ranges]
R_smooth = [smooth_barrier(V0, s, KIN, GAP) for s in ranges[-2:]]
for solved, law in zip(R_range[-2:], R_smooth):
    # the law fixes the exponent; its prefactor has corrections of order 1/(k s)
    assert abs(np.log(solved) / np.log(law) - 1) < 0.10
assert R_range[-1] < 1e-2 * R_range[1]


# ---- potential varying around the tube: three coupled subbands
def coupled_reflection(E, offset, rad):
    j = np.arange(-1, 2)
    kappa = np.diag((j + offset) / rad)
    dj = j[:, None] - j[None, :]

    def generator(x):
        W = np.zeros((3, 3), complex)
        for amp, x0, phi in ((0.15, -0.6, 0.4), (0.10, 0.7, 2.1)):
            W += (amp * np.exp(-(x - x0)**2 / 1.28)
                  * 0.6**np.abs(dj) * np.exp(-1j * dj * phi))
        return W

    def matrix(W):
        return (np.kron(E * np.eye(3) - W, 1j * SY) / HV - np.kron(kappa, SZ))

    step, M = 0.02, np.eye(6, dtype=complex)
    for x in np.arange(-4 + step / 2, 4, step):
        M = expm(matrix(generator(x)) * step) @ M
    lam, vec = np.linalg.eig(matrix(np.zeros((3, 3))))
    wave = np.abs(lam.real) < 1e-6
    right = np.where(wave, lam.imag > 0, lam.real < 0)
    incoming = vec[:, wave & right]
    assert incoming.shape[1] == 1      # one open channel in this valley
    system = np.hstack([vec[:, right], -M @ vec[:, ~right]])
    amps = np.linalg.solve(system, M @ incoming[:, 0])
    return abs(amps[3:][wave[~right]][0])**2


R_coupled_met = coupled_reflection(E_MET, 0.0, radius(18))
R_coupled_semi = coupled_reflection(E_SEMI, 1 / 3, R_SEMI)
assert R_coupled_met < 1e-9 and R_coupled_semi > 1e-2


# ---- complete tight-binding zigzag (n,0) tubes, both valleys, all subbands
def wall_potential(n, average, s, cells=60):
    """Gaussian centred on the tube wall, by ring and atom; 'average' is its
    circumferential mean at the centre."""
    rad, rows = radius(n), []
    peak = average / ive(0, rad**2 / s**2)
    for c in range(cells):
        phi = 2 * np.pi * (np.arange(n) + c / 2) / n
        for z in (c * CELL, c * CELL + BOND):
            d2 = (z - cells * CELL / 2)**2 + 2 * rad**2 * (1 - np.cos(phi))
            rows.append(peak * np.exp(-d2 / (2 * s**2)))
    return np.array(rows)


def tube_reflection(n, E, V):
    """Reflection per channel from the lattice Green function."""
    m = np.arange(n)
    b2 = HOP**2 * np.abs(1 + np.exp(2j * np.pi * m / n))**2

    def roots(e):
        p = e**2 - HOP**2 + b2
        d = np.sqrt(p**2 - 4 * e**2 * b2 + 0j)
        return np.array([(p + d) / (2 * e), (p - d) / (2 * e)])
    damped = roots(E + 1e-6j)
    target = damped[np.argmin(damped.imag, axis=0), m]
    clean = roots(E + 0j)
    sigma = clean[np.argmin(np.abs(clean - target), axis=0), m]
    F = np.exp(2j * np.pi * np.outer(m, m) / n) / np.sqrt(n)
    self_energy = (F * sigma) @ F.conj().T
    gamma = 1j * (self_energy - self_energy.conj().T)
    eye = np.eye(n)
    slant = -HOP * (eye + np.roll(eye, 1, axis=1))    # A ring from previous B
    G = across = None
    for i, row in enumerate(V):
        A = E * eye - np.diag(row) + 0j
        if i == 0:
            A = A - self_energy
        else:
            back = -HOP * eye if i % 2 else slant     # <this ring|H|previous>
            A = A - back @ G @ back.T
        if i == len(V) - 1:
            A = A - self_energy
        G = np.linalg.inv(A)
        across = G if i == 0 else across @ back.T @ G
    T = np.trace(gamma @ across @ gamma @ across.conj().T).real
    return (2 - T) / 2


hop2 = 2 * HOP * abs(np.cos(11 * np.pi / 17))
gap_lat, hv_lat = HOP - hop2, np.sqrt(HOP * hop2) * CELL
next_edge = abs(HOP - 2 * HOP * abs(np.cos(12 * np.pi / 17)))
assert abs(gap_lat / GAP - 1) < 0.05
assert next_edge > gap_lat + KIN
R_tube_semi = tube_reflection(17, gap_lat + KIN, wall_potential(17, V0, S))
V, h = gaussian(V0, S)
R_dirac_lat = float(reflection(V, h, gap_lat + KIN, gap_lat, hv_lat))
# tolerance: lattice corrections of order k*bond and virtual subbands
assert abs(R_tube_semi / R_dirac_lat - 1) < 0.10

E_met_lat = 2 * HOP * np.sin(K * CELL / 2)
V_wall = wall_potential(18, V0, S)
R_tube_met = tube_reflection(18, E_met_lat, V_wall)
V_atom = np.zeros_like(V_wall)
V_atom[60, 0] = V_wall.sum()
R_atom = tube_reflection(18, E_met_lat, V_atom)
assert 0 < R_tube_met < 1e-3 * R_tube_semi
assert R_atom > 100 * R_tube_met

# residual metallic reflection: lattice Bloch states with true ring positions
bloch = []
for q in (K, -K):
    f = HOP * (np.exp(1j * q * BOND) - np.exp(-1j * q * BOND / 2))
    bloch.append(np.linalg.eigh(np.array([[0, f], [np.conj(f), 0]]))[1][:, 1])
overlap_lat = abs(np.vdot(bloch[1], bloch[0]))**2
weak = 0.002
V2k_weak = weak * S * np.sqrt(2 * np.pi) * np.exp(-2 * K**2 * S**2)
R_weak = tube_reflection(18, E_met_lat, wall_potential(18, weak, S))
assert abs(R_weak / (overlap_lat * (V2k_weak / HV)**2) - 1) < 0.10

# ---- many random scatterers: mean of -ln T is a sum over scatterers
count, samples, step = int(LENGTH / SPACING), 1000, 0.25
x = np.arange(-8 + step / 2, LENGTH + 8, step)[:, None]
V_chan = np.zeros((len(x), samples))
for _ in range(count):
    centre = rng.uniform(0, LENGTH, samples)
    sign = rng.choice([-1.0, 1.0], samples)
    V_chan += sign * V0 * np.exp(-(x - centre)**2 / (2 * S**2))
minus_lnT = -np.log1p(-reflection(V_chan, step, E_SEMI, GAP))
per_scatterer = -0.5 * (np.log1p(-R_plus) + np.log1p(-R_minus))
# tolerance: about four standard errors of the sample mean
assert abs(minus_lnT.mean() / (count * per_scatterer) - 1) < 0.13
R_chan_met = reflection(V_chan[:, :50], step, E_MET, 0.0).max()
assert R_chan_met < 1e-18
back_length = SPACING / per_scatterer

# ---- neglected effects
kT = const.k * 300 / const.e
eps = (np.arange(2000) + 0.5) * 2e-4
weight = 1 / np.cosh((eps - KIN) / (2 * kT))**2
V, h = gaussian(V0, S)
R_eps = 0.5 * (reflection(V, h, GAP + eps, GAP) + reflection(-V, h, GAP + eps, GAP))
R_thermal = (weight * R_eps).sum() / weight.sum()

# Phonons: only the scalar deformation potential is kept.  The change of hopping
# with strain is left out; it is of similar size, can shorten or lengthen the
# result severalfold or more, and backscatters in metallic tubes too.
DEFORM, SOUND = 5.0, 2.0e4             # rough: eV, m/s
areal = 2 * 12 * const.atomic_mass / (1.5 * np.sqrt(3) * (BOND * 1e-9)**2)
stiff = areal * 2 * np.pi * R_SEMI * 1e-9 * SOUND**2 / const.e * 1e-9   # eV/nm
noise = DEFORM**2 * kT / stiff         # strength of white-noise potential, eV^2 nm
phonon_length = VG**2 / (noise * (GAP / E_SEMI)**2)
V_noise = rng.normal(0, np.sqrt(noise / step), (1600, 2000))
noise_lnT = -np.log1p(-reflection(V_noise, step, E_SEMI, GAP))
# tolerance: about four standard errors of the sample mean
assert abs(noise_lnT.mean() * phonon_length / (1600 * step) - 1) < 0.10

CURV = 0.010                           # rough curvature half-gap, eV
E_curv = np.hypot(E_MET, CURV)
R_curv = float(reflection(V, h, E_curv, CURV))
assert abs(overlap(CURV, K) - (CURV / E_curv)**2) < 1e-12

# ---- output
print(f"bond length {BOND} nm, hopping {HOP} eV, hbar*v = {HV:.4f} eV nm")
print(f"diameters: (17,0) {2*R_SEMI:.3f} nm, (18,0) {2*radius(18):.3f} nm")
print(f"semiconducting kappa = {1/(3*R_SEMI):.4f} 1/nm, half-gap = {GAP:.4f} eV")
print(f"Fermi level above band edge = {KIN*1e3:.0f} meV, E from midgap = {E_SEMI:.4f} eV")
print(f"k = {K:.4f} 1/nm, 1/(2k) = {1/(2*K):.3f} nm, electrons (T=0) = {4*K/np.pi:.3f} per nm")
print(f"metallic E at same k = {E_MET:.4f} eV")
print(f"hbar*v_g semiconducting = {VG:.4f} eV nm")
angle = 2 * np.degrees(np.arctan2(HV * K, GAP))
print(f"pseudospin turn k to -k: semiconducting {angle:.1f} deg, metallic 180 deg (kappa=0)")
for kin, o in zip(kin_list, overlaps):
    print(f"squared overlap, {kin*1e3:.0f} meV above edge = {o:.4f}")
print(f"squared overlap, metallic = {overlap_met:.1e}")
print(f"scatterer: average height {V0*1e3:.0f} meV, range {S} nm")
print(f"V(2k) = {V0*S*np.sqrt(2*np.pi)*np.exp(-2*K**2*S**2):.5f} eV nm")
print(f"R semiconducting, Born = {R_born:.5f}")
print(f"R semiconducting, Dirac solved: repulsive {R_plus:.5f}, attractive {R_minus:.5f}")
for s, r in zip(ranges, R_range):
    print(f"R semiconducting, repulsive, range {s} nm = {r:.3e}")
for s, r in zip(ranges[-2:], R_smooth):
    print(f"smooth-barrier law, range {s} nm: R = {r:.3e}; Born = {born(V0, s, E_SEMI, GAP):.1e}")
print(f"three coupled subbands, strong V(x,y): R metallic = {R_coupled_met:.1e}")
print(f"three coupled subbands, strong V(x,y): R semiconducting = {R_coupled_semi:.3f}")
print(f"lattice half-gap (17,0) = {gap_lat:.4f} eV, next subband edge = {next_edge:.4f} eV")
print(f"lattice R per channel (17,0) = {R_tube_semi:.5f}; Dirac, lattice values = {R_dirac_lat:.5f}")
print(f"lattice R per channel (18,0), smooth = {R_tube_met:.2e}")
print(f"lattice R per channel (18,0), same total on one atom = {R_atom:.2e}")
print(f"total strength placed on that atom = {V_wall.sum():.2f} eV")
print(f"lattice squared overlap (18,0) = {overlap_lat:.2e}")
print(f"channel {LENGTH:.0f} nm, {count} scatterers, one per {SPACING:.0f} nm")
print(f"mean -ln T: sum rule {count*per_scatterer:.4f}, random ensemble {minus_lnT.mean():.4f}")
print(f"standard error of ensemble mean = {minus_lnT.std()/np.sqrt(samples):.4f}")
print(f"typical transmission semiconducting = {np.exp(-count*per_scatterer):.3f}")
print(f"largest channel R metallic, Dirac model = {R_chan_met:.1e}")
print(f"backscattering length semiconducting = {back_length:.0f} nm = {back_length/1e3:.2f} um")
print(f"kT at 300 K = {kT*1e3:.2f} meV, thermally averaged R = {R_thermal:.4f}")
print(f"rough phonon inputs: deformation {DEFORM} eV, sound {SOUND/1e3:.0f} km/s")
print(f"acoustic phonons, scalar deformation potential only: backscattering length, 300 K = {phonon_length:.0f} nm")
print(f"rough curvature half-gap {CURV*1e3:.0f} meV: overlap^2 = {(CURV/E_curv)**2:.2e}, R = {R_curv:.2e}")
print("success")
```

Printed output:

```
bond length 0.142 nm, hopping 2.7 eV, hbar*v = 0.5751 eV nm
diameters: (17,0) 1.331 nm, (18,0) 1.409 nm
semiconducting kappa = 0.5009 1/nm, half-gap = 0.2881 eV
Fermi level above band edge = 50 meV, E from midgap = 0.3381 eV
k = 0.3077 1/nm, 1/(2k) = 1.625 nm, electrons (T=0) = 0.392 per nm
metallic E at same k = 0.1769 eV
hbar*v_g semiconducting = 0.3010 eV nm
pseudospin turn k to -k: semiconducting 63.1 deg, metallic 180 deg (kappa=0)
squared overlap, 10 meV above edge = 0.9340
squared overlap, 50 meV above edge = 0.7261
squared overlap, 200 meV above edge = 0.3484
squared overlap, metallic = 0.0e+00
scatterer: average height 20 meV, range 1.0 nm
V(2k) = 0.04149 eV nm
R semiconducting, Born = 0.01379
R semiconducting, Dirac solved: repulsive 0.01525, attractive 0.01205
R semiconducting, repulsive, range 0.5 nm = 4.691e-03
R semiconducting, repulsive, range 1.0 nm = 1.525e-02
R semiconducting, repulsive, range 3.0 nm = 2.030e-02
R semiconducting, repulsive, range 8.0 nm = 1.778e-04
R semiconducting, repulsive, range 16.0 nm = 4.748e-08
smooth-barrier law, range 8.0 nm: R = 2.337e-04; Born = 3.9e-11
smooth-barrier law, range 16.0 nm: R = 5.463e-08; Born = 4.1e-42
three coupled subbands, strong V(x,y): R metallic = 1.8e-30
three coupled subbands, strong V(x,y): R semiconducting = 0.775
lattice half-gap (17,0) = 0.2930 eV, next subband edge = 0.5542 eV
lattice R per channel (17,0) = 0.01657; Dirac, lattice values = 0.01677
lattice R per channel (18,0), smooth = 5.47e-07
lattice R per channel (18,0), same total on one atom = 1.09e-02
total strength placed on that atom = 8.47 eV
lattice squared overlap (18,0) = 1.19e-04
channel 1000 nm, 20 scatterers, one per 50 nm
mean -ln T: sum rule 0.2748, random ensemble 0.2788
standard error of ensemble mean = 0.0079
typical transmission semiconducting = 0.760
largest channel R metallic, Dirac model = 0.0e+00
backscattering length semiconducting = 3638 nm = 3.64 um
kT at 300 K = 25.85 meV, thermally averaged R = 0.0287
rough phonon inputs: deformation 5.0 eV, sound 20 km/s
acoustic phonons, scalar deformation potential only: backscattering length, 300 K = 1533 nm
rough curvature half-gap 10 meV: overlap^2 = 3.18e-03, R = 1.76e-05
success
```
